# Barrier Height from Two Tunnelling Slopes Without a Tunnelling Mass: test program

```python
"""Barrier height from two tunnelling slopes: phi = 3 e B / (2 beta).

B    : minus the slope of ln(J/F^2) against 1/F (Fowler-Nordheim regime)
beta : minus the slope of ln(G d) against d (zero-bias conductance per area G)
phi  : barrier above the Fermi level; m : barrier mass / free-electron mass
J    : current density; F : field; d : film thickness
Internal units: eV, nm, V/nm, A/nm^2. One V/nm is 10 MV/cm.
The barrier has isotropic parabolic decay and no image force. Data for the
main test come from exact transmission, not from the WKB approximation.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.special import airy, digamma

K = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18   # 2 m0 / hbar^2, 1/(eV nm^2)
G0 = 2 * sc.e**2 / sc.h                      # conductance quantum, S
phi, mass, band_depth = 3.2, 0.42, 10.0
thin = np.linspace(1.5, 3.0, 7)
thick = 8.0
fields = 1 / np.linspace(1 / 0.95, 1 / 0.65, 13)
breakdown = 1.0
nodes, weights = np.polynomial.laguerre.laggauss(16)


def beta_formula(m):
    return 2 * np.sqrt(K * m * phi)


def B_formula(m):
    return 4 / 3 * np.sqrt(K * m) * phi**1.5


def G_formula(d, m):
    b = beta_formula(m)
    return G0 / (8 * np.pi * d**2) * (1 + b * d) * np.exp(-b * d)


def fit_beta(d, G):
    return -np.polyfit(d, np.log(G * d), 1)[0]


def fit_B(F, J):
    return -np.polyfit(1 / F, np.log(J / F**2), 1)[0]


def height(B, beta):
    return 1.5 * B / beta


def exact_G(d, m):
    """Sum of exact rectangular-barrier transmission over transverse k."""
    kappa0 = np.sqrt(K * m * phi)
    kappa = kappa0 + nodes / (2 * d)
    k_metal = np.sqrt(np.maximum(K * band_depth - kappa**2 + kappa0**2, 1e-9))
    v = kappa / m
    mismatch = (k_metal**2 + v**2) / (2 * k_metal * v)
    T = 1 / (1 + mismatch**2 * np.sinh(kappa * d)**2)
    return G0 / (2 * np.pi) * np.sum(weights * np.exp(nodes) * kappa * T) / (2 * d)


def exact_J(F, m, d=None):
    """Sum of exact Airy transmission; d=None means no collector reflection."""
    step = F / beta_formula(m)
    depth, trans = np.meshgrid(nodes * step, nodes * step, indexing="ij")
    k2 = K * m * trans
    k1 = np.sqrt(np.maximum(K * (band_depth - depth) - k2, 1e-9))
    kappa2 = K * m * (phi + depth) + k2
    g = (K * m * F)**(1 / 3)
    a, ap, b, bp = airy(kappa2 / g**2)
    if d is None:
        psi, slope = b + 1j * a, -g * (bp + 1j * ap)
        flux = g / (np.pi * m)
    else:
        k_out = np.sqrt(k1**2 + K * F * d)
        ad, apd, bd, bpd = airy(kappa2 / g**2 - g * d)
        dz = -1j * k_out * m / g
        ca = np.pi * (bpd - dz * bd)
        cb = np.pi * (ad * dz - apd)
        psi, slope = ca * a + cb * b, -g * (ca * ap + cb * bp)
        flux = k_out
    incident = 0.5 * (psi + slope / (1j * k1 * m))
    T = flux / k1 / np.abs(incident)**2
    w = weights * np.exp(nodes)
    return G0 * K * m / (4 * np.pi) * step**2 * np.sum(np.outer(w, w) * T)


W = np.linspace(-8.0, phi, 22401)            # energy minus transverse term


def wkb_J(V, d, m, kT=0.0):
    """WKB current through a trapezoidal or triangular barrier at bias V."""
    def supply(E):
        if kT == 0:
            return np.maximum(-E, 0)
        return kT * np.logaddexp(0, -E / kT)
    end = np.maximum(phi - W - V, 0)**1.5
    S = 4 / 3 * np.sqrt(K * m) * d / V * ((phi - W)**1.5 - end)
    y = (supply(W) - supply(W + V)) * np.exp(-S)
    return G0 * K * m / (4 * np.pi) * trapezoid(y, W)


# Barrier action of the triangle, by quadrature over position
F0 = 0.8
S_num = quad(lambda x: 2 * np.sqrt(max(K * mass * (phi - F0 * x), 0)),
             0, phi / F0)[0]
assert abs(S_num * F0 / B_formula(mass) - 1) < 1e-6

# Conductance: direct integral over transverse wavevector
d0 = 2.0
G_num = quad(lambda k: k * np.exp(-2 * d0 * np.sqrt(K * mass * phi + k * k)),
             0, 30, epsabs=0, epsrel=1e-9, limit=200)[0] * G0 / (2 * np.pi)
assert abs(G_num / G_formula(d0, mass) - 1) < 1e-6

# One general WKB current must contain both limiting laws
G_lim = wkb_J(0.01, d0, mass) / 0.01
assert abs(G_lim / G_formula(d0, mass) - 1) < 2e-3
J_num = wkb_J(F0 * thick, thick, mass)
J_lead = (G0 * F0**2 / (16 * np.pi * phi)) * np.exp(-B_formula(mass) / F0)
# remaining terms are of order (F/B)^2, a few parts per thousand
assert abs(J_num / (J_lead * (1 - F0 / B_formula(mass))) - 1) < 5e-3

# Main test: slopes of exact-transmission data for three masses
# Tolerance 3 %: matching prefactors vary slowly with energy and thickness.
results = {}
for m in (0.2, mass, 1.0):
    b_fit = fit_beta(thin, np.array([exact_G(d, m) for d in thin]))
    B_fit = fit_B(fields, np.array([exact_J(F, m) for F in fields]))
    results[m] = (B_fit, b_fit, height(B_fit, b_fit))
    assert abs(results[m][2] / phi - 1) < 0.03
assert results[1.0][0] / results[0.2][0] > 2
assert results[1.0][1] / results[0.2][1] > 2

B_ex, beta_ex, phi_ex = results[mass]
phi_SI = 3 * sc.e * (B_ex * 1e9) / (2 * beta_ex * 1e9)
m_ex = sc.hbar**2 * (beta_ex * 1e9)**3 / (12 * sc.e * B_ex * 1e9) / sc.m_e
assert abs(phi_SI / sc.e / phi_ex - 1) < 1e-9
assert abs(m_ex / mass - 1) < 0.08           # beta error enters cubed

# One-slope methods with a wrongly assumed mass
m_wrong = 0.5
phi_B_only = (3 * B_ex / (4 * np.sqrt(K * m_wrong)))**(2 / 3)
phi_beta_only = beta_ex**2 / (4 * K * m_wrong)

# Raw plots, without removal of the power-law prefactors
G_data = np.array([exact_G(d, mass) for d in thin])
J_data = np.array([exact_J(F, mass) for F in fields])
beta_raw = -np.polyfit(thin, np.log(G_data), 1)[0]
B_raw = -np.polyfit(1 / fields, np.log(J_data), 1)[0]
assert beta_raw > beta_ex and B_raw > B_ex

# Neglected effect: temperature
kT = sc.k * 300 / sc.e
G_hot = np.array([wkb_J(0.01, d, mass, kT) / 0.01 for d in thin])
J_hot = np.array([wkb_J(F * thick, thick, mass, kT) for F in fields])
B_hot, beta_hot = fit_B(fields, J_hot), fit_beta(thin, G_hot)
hot_ratio = wkb_J(F0 * thick, thick, mass, kT) / J_num

# Neglected effect: image forces of both metal faces (exponents only)
eps_opt = 2.1
image_scale = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / eps_opt


def image(z, d):
    series = -0.5 * (digamma(1 - z) + digamma(1 + z)) - np.euler_gamma
    return -image_scale / d * (1 / (4 * z) + 0.5 * series)


assert abs(image(0.5, d0) + image_scale * np.log(2) / d0) < 1e-10


def image_action(F, d):
    z = (np.arange(40000) + 0.5) / 40000
    U = np.maximum(phi - F * d * z + image(z, d), 0)
    return 2 * d * np.mean(np.sqrt(K * mass * U))


beta_im = np.polyfit(thin, [image_action(0, d) for d in thin], 1)[0]
B_im = np.polyfit(1 / fields, [image_action(F, thick) for F in fields], 1)[0]

# Neglected effect: two-band decay law with a finite gap (exponents only)
gap = 9.0


def kappa_two_band(U):
    return np.sqrt(K * mass * U * (1 - U / gap))


B_tb = 2 * quad(kappa_two_band, 0, phi)[0]
beta_tb = 2 * kappa_two_band(phi)
assert height(B_tb, beta_tb) > phi           # the 3/2 needs parabolic decay

# Neglected effects: collector reflection, unlike electrodes, finite bias
J_film = np.array([exact_J(F, mass, thick) for F in fields])
B_film = fit_B(fields, J_film)
offset = 0.2
beta_un = quad(lambda z: 2 * np.sqrt(K * mass * (phi + offset * z)), 0, 1)[0]
bias_ratio = wkb_J(0.1, d0, mass) / (0.1 * G_formula(d0, mass))

assert fields.min() * thick > phi and fields.max() < breakdown


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("SiO2 example, rough typical parameters")
show("input barrier", phi, "eV")
show("input mass", mass, "m0")
show("metal band depth", band_depth, "eV", ".1f")
show("thin films from", thin.min(), "nm", ".1f")
show("thin films to", thin.max(), "nm", ".1f")
show("thick film", thick, "nm", ".1f")
show("lowest field", fields.min() * 10, "MV/cm", ".1f")
show("highest field", fields.max() * 10, "MV/cm", ".1f")
show("rough breakdown field", breakdown * 10, "MV/cm", ".1f")
show("longest tunnel path", phi / fields.min(), "nm", ".2f")
show("formula B", B_formula(mass) * 10, "MV/cm", ".2f")
show("formula beta", beta_formula(mass), "1/nm")
show("WKB G at 2 nm", G_formula(d0, mass) * 1e14, "S/cm2", ".3e")
show("WKB J at 8 MV/cm", J_num * 1e14, "A/cm2", ".3e")
show("leading FN J at 8 MV/cm", J_lead * 1e14, "A/cm2", ".3e")
print("Fits to exact-transmission data")
for m, (Bf, bf, pf) in results.items():
    print(f"m={m:.2f} m0: B={Bf*10:.2f} MV/cm, beta={bf:.3f} 1/nm, phi={pf:.3f} eV")
show("example phi in SI", phi_SI, "J", ".3e")
show("recovered mass", m_ex, "m0")
show("wrongly assumed mass", m_wrong, "m0", ".2f")
show("phi from B alone, wrong mass", phi_B_only, "eV")
show("phi from beta alone, wrong mass", phi_beta_only, "eV")
show("raw B from ln J", B_raw * 10, "MV/cm", ".2f")
show("raw beta from ln G", beta_raw, "1/nm")
show("phi from both raw slopes", height(B_raw, beta_raw), "eV")
print("Neglected effects")
show("300 K: B", B_hot * 10, "MV/cm", ".2f")
show("300 K: beta", beta_hot, "1/nm")
show("300 K: extracted phi", height(B_hot, beta_hot), "eV")
show("300 K: J ratio to 0 K at 8 MV/cm", hot_ratio)
show("rough optical permittivity", eps_opt, "", ".1f")
show("image force: B", B_im * 10, "MV/cm", ".2f")
show("image force: beta", beta_im, "1/nm")
show("image force: extracted phi", height(B_im, beta_im), "eV")
show("rough band gap", gap, "eV", ".1f")
show("two-band: B", B_tb * 10, "MV/cm", ".2f")
show("two-band: beta", beta_tb, "1/nm")
show("two-band: extracted phi", height(B_tb, beta_tb), "eV")
show("collector reflection: B", B_film * 10, "MV/cm", ".2f")
show("collector reflection: phi", height(B_film, beta_ex), "eV")
show("collector barrier excess", offset, "eV", ".1f")
show("unlike electrodes: phi", height(B_formula(mass), beta_un), "eV")
show("J/(G V) at 0.1 V, 2 nm", bias_ratio, "", ".4f")
print("all assertions hold")
```

Output:

```
SiO2 example, rough typical parameters
input barrier: 3.200 eV
input mass: 0.420 m0
metal band depth: 10.0 eV
thin films from: 1.5 nm
thin films to: 3.0 nm
thick film: 8.0 nm
lowest field: 6.5 MV/cm
highest field: 9.5 MV/cm
rough breakdown field: 10.0 MV/cm
longest tunnel path: 4.92 nm
formula B: 253.41 MV/cm
formula beta: 11.879 1/nm
WKB G at 2 nm: 9.181e-02 S/cm2
WKB J at 8 MV/cm: 5.236e-07 A/cm2
leading FN J at 8 MV/cm: 5.396e-07 A/cm2
Fits to exact-transmission data
m=0.20 m0: B=174.55 MV/cm, beta=8.204 1/nm, phi=3.191 eV
m=0.42 m0: B=253.22 MV/cm, beta=11.898 1/nm, phi=3.192 eV
m=1.00 m0: B=390.92 MV/cm, beta=18.356 1/nm, phi=3.195 eV
example phi in SI: 5.115e-19 J
recovered mass: 0.422 m0
wrongly assumed mass: 0.50 m0
phi from B alone, wrong mass: 3.018 eV
phi from beta alone, wrong mass: 2.697 eV
raw B from ln J: 268.78 MV/cm
raw beta from ln G: 12.356 1/nm
phi from both raw slopes: 3.263 eV
Neglected effects
300 K: B: 248.65 MV/cm
300 K: beta: 11.879 1/nm
300 K: extracted phi: 3.140 eV
300 K: J ratio to 0 K at 8 MV/cm: 1.299
rough optical permittivity: 2.1
image force: B: 247.31 MV/cm
image force: beta: 11.585 1/nm
image force: extracted phi: 3.202 eV
rough band gap: 9.0 eV
two-band: B: 224.37 MV/cm
two-band: beta: 9.536 1/nm
two-band: extracted phi: 3.529 eV
collector reflection: B: 253.35 MV/cm
collector reflection: phi: 3.194 eV
collector barrier excess: 0.2 eV
unlike electrodes: phi: 3.151 eV
J/(G V) at 0.1 V, 2 nm: 1.0057
all assertions hold
```
